# Why half-cancelled stiffness leaves 35 percent of a ferroelectric's hysteresis width: a numerical check

```python
# Result under test: a uniform ferroelectric with field E = -a Q + b Q^3 (a, b > 0)
# in series with a linear dielectric has a hysteresis voltage width multiplied by
# (1 - lam)^(3/2), where lam = t_d / (eps_d t_f a) is the cancelled share of a.
# For lam = 1/2 the width falls to about 35 percent.
# Q: plate charge per area (displacement), t_f and t_d: layer thicknesses,
# eps_d: dielectric permittivity, P: polarization without linear background,
# eps_bg: linear background permittivity of the ferroelectric. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

eps0, e, hbar, m0 = const.epsilon_0, const.e, const.hbar, const.m_e

# Rough illustrative inputs for a hafnia-zirconia film and an ideal linear dielectric
# (real zirconia films can switch at a few MV/cm and need not stay linear)
t_f = 10e-9
q_rem = 0.15
e_coer = 1e8
kappa_d = 40.0
kappa_sio2 = 3.9
kappa_bg = 20.0
e_break = 4e8
barrier_ev = 2.0
mass_ratio = 0.3
t_curie, t_room, t_hot = 700.0, 300.0, 358.0
grad = 1e-10

eps_d = kappa_d * eps0
a = 1.5 * np.sqrt(3) * e_coer / q_rem
b = a / q_rem**2
t_d = 0.5 * a * eps_d * t_f

charge = np.linspace(-1.6 * q_rem, 1.6 * q_rem, 6401)
center = len(charge) // 2
v_max = 1.5 * e_coer * t_f
volts_up = np.linspace(-v_max, v_max, 6001)
dv = volts_up[1] - volts_up[0]


def stack_energy(stiff, thick_d):
    """Sum of the layer energies per area at zero applied voltage."""
    ferro = t_f * (-stiff * charge**2 / 2 + b * charge**4 / 4)
    return ferro + thick_d * charge**2 / (2 * eps_d)


def sweep(stiff, thick_d):
    """Follow the local energy minimum through a closed voltage cycle."""
    slopes = (np.diff(stack_energy(stiff, thick_d)) / np.diff(charge)).tolist()
    i = 0
    path_v = np.concatenate([volts_up, volts_up[::-1]])
    path_i = []
    for v in path_v.tolist():
        while slopes[i] < v:
            i += 1
        while i > 0 and slopes[i - 1] > v:
            i -= 1
        path_i.append(i)
    idx = np.array(path_i)
    n = len(volts_up)
    up, down = idx[:n], idx[n:]
    v_plus = volts_up[np.argmax(up > center)]
    k_down = int(np.argmax(down < center))
    v_minus = volts_up[::-1][k_down]
    q_path = charge[idx]
    area = np.sum(0.5 * (path_v[1:] + path_v[:-1]) * np.diff(q_path))
    return {"width": v_plus - v_minus, "area": area,
            "rest": charge[down[n // 2]], "last": charge[down[k_down - 1]]}


def width_law(k):
    return 4 * t_f * k**1.5 / (3 * np.sqrt(3 * b)) if k > 0 else 0.0


# Width law at several cancellations, including more than full cancellation
loops = {}
for lam in (0.0, 0.25, 0.5, 0.75, 1.1):
    loops[lam] = sweep(a, lam * a * eps_d * t_f)
    assert abs(loops[lam]["width"] - width_law((1 - lam) * a)) < 3 * dv
bare, half = loops[0.0], loops[0.5]
ratio_sweep = half["width"] / bare["width"]
ratio_law = 0.5**1.5
assert abs(ratio_sweep - ratio_law) < 2e-3

# Loop area, remanence, last stable charge and uniform barrier
for loop, k in ((bare, a), (half, a / 2)):
    assert abs(loop["area"] / (1.5 * k**2 * t_f / b) - 1) < 5e-3
    assert abs(loop["rest"] / np.sqrt(k / b) - 1) < 1e-3
    # finite voltage steps stop short of the turning point by a square-root law
    assert abs(loop["last"] / np.sqrt(k / (3 * b)) - 1) < 0.05
barriers = []
for thick, k in ((0.0, a), (t_d, a / 2)):
    energy = stack_energy(a, thick)
    barriers.append(energy[center] - energy.min())
    assert abs(barriers[-1] / (k**2 * t_f / (4 * b)) - 1) < 1e-4

# Fields at rest and after switching
q_rest = np.sqrt(a / (2 * b))
q_last = np.sqrt(a / (6 * b))
q_nc_top = np.sqrt(a / (3 * b))
f_rest = -a * q_rest + b * q_rest**3
d_rest = q_rest / eps_d
assert abs(f_rest * t_f + d_rest * t_d) < 1e-9
q_after = 2 * q_last
v_after = t_f * (-a * q_after + b * q_after**3) + t_d * q_after / eps_d
assert abs(v_after - half["width"] / 2) < 2 * dv
d_after = q_after / eps_d
t_sio2 = 0.5 * a * kappa_sio2 * eps0 * t_f
d_sio2 = q_rest / (kappa_sio2 * eps0)

# Quartic law in P with a linear background: voltages added layer by layer
eps_bg = kappa_bg * eps0
x_bg = a * eps_bg
assert x_bg < 1


def volt_p(p, thick_d):
    field = -a * p + b * p**3
    return t_f * field + thick_d * (p + eps_bg * field) / eps_d


def width_p(thick_d):
    p = np.linspace(0, q_rem, 200001)
    return -2 * volt_p(p, thick_d).min()


r_adj = a / (2 * (1 - x_bg))
t_adj = r_adj * eps_d * t_f
s_adj = 1 + r_adj * eps_bg
dp = 1e-6
field_dp = -a * dp + b * dp**3
disp_dp = dp + eps_bg * field_dp
assert abs(volt_p(dp, t_adj) / disp_dp / (t_f * field_dp / disp_dp) - 0.5) < 1e-6
ratio_adj = width_p(t_adj) / width_p(0.0)
assert abs(ratio_adj - ratio_law / np.sqrt(s_adj)) < 1e-6
ratio_same = width_p(t_d) / width_p(0.0)
s_same = 1 + a * eps_bg / 2
law_same = (s_same - 0.5)**1.5 / np.sqrt(s_same)
assert abs(ratio_same - law_same) < 1e-6

# Heating: a proportional to (Curie temperature - T), dielectric unchanged
a_hot = a * (t_curie - t_hot) / (t_curie - t_room)
hot_bare, hot_half = sweep(a_hot, 0.0), sweep(a_hot, t_d)
assert abs(hot_half["width"] - width_law(a_hot - a / 2)) < 3 * dv
assert abs(hot_bare["width"] - width_law(a_hot)) < 3 * dv
hot_stack_change = width_law(a_hot - a / 2) / width_law(a / 2) - 1
hot_bare_change = width_law(a_hot) / width_law(a) - 1

# Tunnelling through the dielectric at rest, zero-temperature electrode.
# Only the normal energy sets the decay; conserving parallel momentum between a
# free-mass electrode and the lighter barrier mass lowers the current about threefold.
drop = d_rest * t_d
mass = mass_ratio * m0


def wkb_exponent(depth):
    """Twice the integral of the decay constant; depth in eV below Fermi level."""
    top = barrier_ev + depth
    low = max(top - drop, 0.0)
    pre = 4 * np.sqrt(2 * mass * e) / (3 * hbar * d_rest)
    return pre * (top**1.5 - low**1.5)


direct = quad(lambda z: 2 * np.sqrt(2 * mass * e * (barrier_ev - d_rest * z * 1e-9))
              / hbar * 1e-9, 0, t_d * 1e9)[0]
assert barrier_ev > drop and abs(direct / wkb_exponent(0.0) - 1) < 1e-8
supply = quad(lambda w: min(w, drop) * np.exp(-wkb_exponent(w)), 0, 3,
              points=[drop], epsabs=0, epsrel=1e-8)[0]
j_tunnel = e * m0 * e**2 / (2 * np.pi**2 * hbar**3) * supply
leak_time = q_rest / j_tunnel


# Lateral ripple of wavenumber q, constant through the ferroelectric's depth:
# electrostatic stiffness with grounded plates. Ripples that vary with depth can
# become unstable earlier.
def ripple_stiffness(q, thick_d):
    return 1 / (t_f * q * (eps_bg / np.tanh(q * t_f) + eps_d / np.tanh(q * thick_d)))


def ripple_numeric(q, thick_d, n=300):
    """Finite-volume potential of a unit charge ripple at the interface."""
    h = np.r_[np.full(n, t_f / n), np.full(n, thick_d / n)]
    eps = np.r_[np.full(n, eps_bg), np.full(n, eps_d)]
    link = eps / h
    mass_term = q**2 * 0.5 * (eps[:-1] * h[:-1] + eps[1:] * h[1:])
    mat = np.diag(link[:-1] + link[1:] + mass_term)
    mat -= np.diag(link[1:-1], 1) + np.diag(link[1:-1], -1)
    rhs = np.zeros(2 * n - 1)
    rhs[n - 1] = 1.0
    return np.linalg.solve(mat, rhs)[n - 1] / t_f


for q_test in (1e7, 3e8, 1e9):
    assert abs(ripple_numeric(q_test, t_adj) / ripple_stiffness(q_test, t_adj) - 1) < 1e-3
k_uniform = r_adj / s_adj
assert abs(ripple_stiffness(1e5, t_adj) / k_uniform - 1) < 1e-5
q_grid = np.logspace(7, 10, 6000)
k_grid = ripple_stiffness(q_grid, t_adj)
total = k_grid + grad * q_grid**2
i_min = int(np.argmin(total))
grad_need = np.max((k_uniform - k_grid) / q_grid**2)
assert np.all(k_grid + 1.001 * grad_need * q_grid**2 >= k_uniform)
p_uniform = np.sqrt((a - k_uniform) / (3 * b))
p_ripple = np.sqrt((a - total[i_min]) / (3 * b))
assert abs(-2 * volt_p(p_uniform, t_adj) / width_p(t_adj) - 1) < 1e-6
onset = volt_p(p_ripple, t_adj) / volt_p(p_uniform, t_adj)
assert total[i_min] < k_uniform and 0 < onset < 1

uc = 100.0     # C/m^2 to uC/cm^2
mv = 1e-8      # V/m to MV/cm
area_ev = 1e-18 / e
print(f"Ferroelectric thickness: {t_f*1e9:.1f} nm")
print(f"Bare remanent charge (rough input): {q_rem*uc:.1f} uC/cm2")
print(f"Bare coercive field (rough input): {e_coer*mv:.2f} MV/cm")
print(f"Relative permittivity of dielectric (rough): {kappa_d:.0f}")
print(f"Landau a: {a:.3e} m/F")
print(f"Landau b: {b:.3e} m^5/(F C^2)")
print(f"Dielectric thickness for half cancellation: {t_d*1e9:.2f} nm")
print(f"Bare width, formula: {width_law(a):.4f} V")
print(f"Bare width, sweep: {bare['width']:.4f} V")
print(f"Stack width, formula: {width_law(a/2):.4f} V")
print(f"Stack width, sweep: {half['width']:.4f} V")
print(f"Voltage step of sweep: {dv*1e3:.2f} mV")
print(f"Width ratio, formula: {ratio_law:.4f}")
print(f"Width ratio, sweep: {ratio_sweep:.4f}")
for lam in (0.25, 0.75, 1.1):
    print(f"Sweep width at cancelled share {lam:.2f}: {loops[lam]['width']:.4f} V")
    print(f"Formula width at share {lam:.2f}: {width_law((1-lam)*a):.4f} V")
print(f"Stack remanent charge: {q_rest*uc:.2f} uC/cm2")
print(f"Stack charge at switching: {q_last*uc:.2f} uC/cm2")
print(f"Top of negative-stiffness range stable to uniform changes: {q_nc_top*uc:.2f} uC/cm2")
print(f"Stack charge just after switching: {q_after*uc:.2f} uC/cm2")
print(f"Loop loss bare, sweep: {bare['area']*uc:.2f} uJ/cm2")
print(f"Loop loss stack, sweep: {half['area']*uc:.2f} uJ/cm2")
print(f"Uniform barrier bare: {barriers[0]*area_ev:.3f} eV/nm2")
print(f"Uniform barrier stack: {barriers[1]*area_ev:.3f} eV/nm2")
print(f"Ferroelectric field at rest: {f_rest*mv:.3f} MV/cm")
print(f"Dielectric field at rest: {d_rest*mv:.2f} MV/cm")
print(f"Dielectric field after switching: {d_after*mv:.2f} MV/cm")
print(f"Breakdown field (rough input): {e_break*mv:.1f} MV/cm")
print(f"SiO2 permittivity (rough): {kappa_sio2:.1f}; thickness: {t_sio2*1e9:.2f} nm")
print(f"SiO2 field at rest: {d_sio2*mv:.1f} MV/cm")
print(f"Background permittivity (rough): {kappa_bg:.0f}; a*eps_b: {x_bg:.3f}")
print(f"Ratio with background, same dielectric: {ratio_same:.3f}")
print(f"Dielectric thickness readjusted to true half: {t_adj*1e9:.2f} nm")
print(f"Factor s: {s_adj:.3f}; ratio at true half: {ratio_adj:.3f}")
print(f"Tunnel barrier (rough): {barrier_ev:.1f} eV; mass: {mass_ratio:.1f} m_e")
print(f"Dielectric voltage at rest: {drop:.3f} V")
print(f"WKB exponent at Fermi level: {wkb_exponent(0.0):.1f}")
print(f"Tunnel current density at rest: {j_tunnel*1e-4:.1e} A/cm2")
print(f"Remanent charge / tunnel current at rest: {leak_time:.1e} s")
print(f"Curie temperature (rough): {t_curie:.0f} K")
print(f"Temperatures compared: {t_room:.0f} K and {t_hot:.0f} K")
print(f"Bare width change on heating: {100*hot_bare_change:.0f} percent")
print(f"Stack width change on heating: {100*hot_stack_change:.0f} percent")
print(f"Gradient coefficient (rough): {grad:.1e} m^3/F")
print(f"Gradient coefficient needed for uniformity: {grad_need:.1e} m^3/F")
print(f"Wavelength of softest depth-uniform ripple: {2*np.pi/q_grid[i_min]*1e9:.1f} nm")
print(f"Depth-uniform ripple onset / uniform switching voltage: {onset:.2f}")
print("success")
```

Output:

```
Ferroelectric thickness: 10.0 nm
Bare remanent charge (rough input): 15.0 uC/cm2
Bare coercive field (rough input): 1.00 MV/cm
Relative permittivity of dielectric (rough): 40
Landau a: 1.732e+09 m/F
Landau b: 7.698e+10 m^5/(F C^2)
Dielectric thickness for half cancellation: 3.07 nm
Bare width, formula: 2.0000 V
Bare width, sweep: 2.0000 V
Stack width, formula: 0.7071 V
Stack width, sweep: 0.7080 V
Voltage step of sweep: 0.50 mV
Width ratio, formula: 0.3536
Width ratio, sweep: 0.3540
Sweep width at cancelled share 0.25: 1.3000 V
Formula width at share 0.25: 1.2990 V
Sweep width at cancelled share 0.75: 0.2500 V
Formula width at share 0.75: 0.2500 V
Sweep width at cancelled share 1.10: 0.0010 V
Formula width at share 1.10: 0.0000 V
Stack remanent charge: 10.61 uC/cm2
Stack charge at switching: 6.12 uC/cm2
Top of negative-stiffness range stable to uniform changes: 8.66 uC/cm2
Stack charge just after switching: 12.25 uC/cm2
Loop loss bare, sweep: 58.44 uJ/cm2
Loop loss stack, sweep: 14.62 uJ/cm2
Uniform barrier bare: 0.608 eV/nm2
Uniform barrier stack: 0.152 eV/nm2
Ferroelectric field at rest: -0.919 MV/cm
Dielectric field at rest: 2.99 MV/cm
Dielectric field after switching: 3.46 MV/cm
Breakdown field (rough input): 4.0 MV/cm
SiO2 permittivity (rough): 3.9; thickness: 0.30 nm
SiO2 field at rest: 30.7 MV/cm
Background permittivity (rough): 20; a*eps_b: 0.307
Ratio with background, same dielectric: 0.492
Dielectric thickness readjusted to true half: 4.42 nm
Factor s: 1.221; ratio at true half: 0.320
Tunnel barrier (rough): 2.0 eV; mass: 0.3 m_e
Dielectric voltage at rest: 0.919 V
WKB exponent at Fermi level: 21.3
Tunnel current density at rest: 2.1e-01 A/cm2
Remanent charge / tunnel current at rest: 4.9e-05 s
Curie temperature (rough): 700 K
Temperatures compared: 300 K and 358 K
Bare width change on heating: -21 percent
Stack width change on heating: -40 percent
Gradient coefficient (rough): 1.0e-10 m^3/F
Gradient coefficient needed for uniformity: 1.2e-08 m^3/F
Wavelength of softest depth-uniform ripple: 6.4 nm
Depth-uniform ripple onset / uniform switching voltage: 0.69
success
```
